# Photoionisation of a deep level in Lucovsky's zero-range model: test program

```python
# Result under test: photoionisation of a carrier bound by a zero-range potential,
#   sigma = (F^2/n)(16 pi alpha hbar^2/(3 m)) sqrt(Ei) (hv-Ei)^1.5 / hv^3,
# which peaks at hv = 2 Ei.
# Ei: binding energy, hv: photon energy, m: effective mass, n: refractive index,
# F: local field / mean field, alpha: fine-structure constant,
# kappa = sqrt(2 m Ei)/hbar: decay constant of the bound state.
# Reduced units: length 1/kappa, energy Ei, hbar^2/(2m) = 1; x = hv/Ei, k^2 = x-1.
# Reduced strength s(x): sigma = 4 pi^2 alpha F^2 s(x) / (n kappa^2).
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import spherical_jn


def peak(func, low, high, tol=1e-7):
    res = minimize_scalar(lambda x: -func(x), bounds=(low, high),
                          method="bounded", options={"xatol": tol})
    return res.x, -res.fun


def gauss(low, high, count):
    y, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (y + 1) / 2, w * (high - low) / 2


def s_formula(x):
    return 8 * (x - 1) ** 1.5 / (3 * np.pi * x ** 3)


def sigma_formula(hv, Ei, mass, n, F=1.0):
    """Cross-section in m^2; energies in J, mass in kg."""
    pref = 16 * np.pi * sc.fine_structure * sc.hbar ** 2 / (3 * mass)
    return F ** 2 / n * pref * np.sqrt(Ei) * (hv - Ei) ** 1.5 / hv ** 3


# ---- plane-wave matrix elements from their definition (k along z) ----
r_pw, wr_pw = gauss(0, 40, 400)
c_pw, wc_pw = gauss(-1, 1, 120)


def plane_elements(k):
    """Moduli of <k|z|b> and <k|d/dz|b>, by quadrature over r and cos(theta)."""
    wave = np.exp(-1j * k * np.outer(r_pw, c_pw))
    angular = wave @ (wc_pw * c_pw)
    front = 2 * np.pi / np.sqrt(2 * np.pi)
    decay = np.exp(-r_pw)
    z_el = front * np.sum(wr_pw * r_pw ** 2 * decay * angular)
    d_el = -front * np.sum(wr_pw * (r_pw + 1) * decay * angular)
    return abs(z_el), abs(d_el)


def s_plane(x):
    k = np.sqrt(x - 1)
    return x * k * plane_elements(k)[0] ** 2 / (12 * np.pi ** 2)


for x in (1.2, 2.0, 3.5):
    k = np.sqrt(x - 1)
    z_el, d_el = plane_elements(k)
    z_derived = np.sqrt(1 / (2 * np.pi)) * 8 * np.pi * k / (1 + k * k) ** 2
    assert abs(z_el / z_derived - 1) < 1e-8
    assert abs(d_el / (0.5 * x * z_el) - 1) < 1e-8
    assert abs(s_plane(x) / s_formula(x) - 1) < 1e-8
x_peak, s_peak_quad = peak(s_plane, 1.05, 6)
assert abs(x_peak - 2) < 1e-4
slope_low = np.log(s_plane(1.001) / s_plane(1.0001)) / np.log(10)
slope_high = np.log(s_formula(1e5) / s_formula(1e4)) / np.log(10)
assert abs(slope_low - 1.5) < 0.01
assert abs(slope_high + 1.5) < 0.01

# ---- sum rules: total oscillator strength and closure ----
strength = quad(s_formula, 1, 2)[0] + quad(s_formula, 2, np.inf)[0]
closure = (quad(lambda x: s_formula(x) / x, 1, 2)[0]
           + quad(lambda x: s_formula(x) / x, 2, np.inf)[0])
norm_b = quad(lambda r: 2 * np.exp(-2 * r), 0, np.inf)[0]
z2_mean = quad(lambda r: 2 * np.exp(-2 * r) * r * r, 0, np.inf)[0] / 3
assert abs(norm_b - 1) < 1e-8
assert abs(strength - 1) < 1e-6
assert abs(closure - z2_mean) < 1e-6

# ---- example inputs: rough typical values for neutral Zn in Si ----
Ei_eV, mass_ratio, n_index, eps_static = 0.30, 0.40, 3.4, 11.7
holes_cm3 = 1e16
m_heavy, m_light = 0.49, 0.16
bond_nm, lattice_nm = 0.235, 0.543
huang_rhys, phonon_eV = 1.0, 0.030
Ei = Ei_eV * sc.e
mass = mass_ratio * sc.m_e
kappa = np.sqrt(2 * mass * Ei) / sc.hbar

# ---- absolute cross-section from time-dependent amplitudes in a big sphere ----
R_box = 2000.0
index = np.arange(1, int(8 * R_box / np.pi))
root = (index + 0.5) * np.pi
for _ in range(30):
    root = (index + 0.5) * np.pi - np.arctan(1 / root)
k_box = root / R_box
norm_box = np.sqrt(R_box ** 3 / 2) * np.abs(spherical_jn(2, root))
radial = spherical_jn(1, np.outer(k_box, r_pw)) @ (
    wr_pw * np.sqrt(2) * np.exp(-r_pw) * r_pw ** 2) / norm_box
z_box = radial / np.sqrt(3) / kappa          # metres
gap_box = 1 + k_box ** 2                     # transition energy / Ei


def sigma_time(x):
    """Growth rate of the ionised population divided by the photon flux."""
    field = 1.0                              # V/m
    coupling = sc.e * field * z_box / (2 * Ei)

    def population(t):
        minus, plus = gap_box - x, gap_box + x
        near = t * np.exp(0.5j * minus * t) * np.sinc(minus * t / (2 * np.pi))
        far = t * np.exp(0.5j * plus * t) * np.sinc(plus * t / (2 * np.pi))
        return np.sum(np.abs(coupling * (near + far)) ** 2)

    rate = (population(900.0) - population(300.0)) / 600.0 * Ei / sc.hbar
    flux = 0.5 * n_index * sc.epsilon_0 * sc.c * field ** 2 / (x * Ei)
    return rate / flux


time_ratios = []
for x in (1.5, 2.0, 3.0):
    ratio = sigma_time(x) / sigma_formula(x * Ei, Ei, mass, n_index)
    time_ratios.append(ratio)
    # residual: bounded oscillating terms divided by the finite time window
    assert abs(ratio - 1) < 5e-3


# ---- finite square well of radius b, same binding energy ----
def riccati(z):
    f = np.sin(z) / z - np.cos(z)
    g = -np.cos(z) / z - np.sin(z)
    df = np.cos(z) / z - np.sin(z) / z ** 2 + np.sin(z)
    dg = np.sin(z) / z + np.cos(z) / z ** 2 - np.cos(z)
    return f, g, df, dg


def s_well(x, b):
    k = np.sqrt(x - 1)
    phase = brentq(lambda y: y * np.cos(y) + b * np.sin(y), np.pi / 2, np.pi)
    q = phase / b
    K = np.sqrt(k * k + q * q + 1)
    f_in, _, df_in, _ = riccati(K * b)
    f, g, df, dg = riccati(k * b)
    c1, c2 = np.linalg.solve([[f, g], [k * df, k * dg]], [f_in, K * df_in])
    amp = np.hypot(c1, c2)
    ri, wi = gauss(0, b, 60)
    ro, wo = gauss(b, b + 40, 400)
    ub_in = np.exp(-b) * np.sin(q * ri) / np.sin(phase)
    ub_out = np.exp(-ro)
    norm = np.sum(wi * ub_in ** 2) + np.sum(wo * ub_out ** 2)
    fo, go, _, _ = riccati(k * ro)
    dip = np.sum(wi * ub_in * ri * riccati(K * ri)[0])
    dip += np.sum(wo * ub_out * ro * (c1 * fo + c2 * go))
    return x * dip ** 2 / (3 * np.pi * k * norm * amp ** 2)


for x in (1.5, 2.0, 3.0):
    for b in (0.02, 0.01):
        # first-order change of the bound-state norm is the well radius
        assert abs(s_well(x, b) / s_formula(x) - 1 - b) < 2e-3


# ---- bound state and p wave with a Coulomb tail; nu = 1/(kappa * Bohr radius) ----
y_c, wy_c = gauss(0, 1, 80)
L_c = 25.0
r_c, w_c = L_c * y_c ** 2, 2 * L_c * y_c * wy_c


def coulomb_bound(nu):
    sol = solve_ivp(lambda r, u: [u[1], (1 - 2 * nu / r) * u[0]],
                    (L_c, 1e-7), [1.0, -(1 - nu / L_c)], method="DOP853",
                    t_eval=r_c[::-1], rtol=1e-10, atol=1e-10)
    assert sol.success
    u = sol.y[0][::-1]
    return u / np.sqrt(np.sum(w_c * u * u))


def s_coulomb(x, nu, bound):
    k = np.sqrt(x - 1)
    wave = np.array([float(mp.re(mp.coulombf(1, -nu / k, k * r))) for r in r_c])
    return x * np.sum(w_c * bound * r_c * wave) ** 2 / (3 * np.pi * k)


s_free = s_coulomb(2.0, 0.0, coulomb_bound(0.0))
assert abs(s_free / s_formula(2.0) - 1) < 1e-5
k_h = 0.8
x_h = 1 + k_h ** 2
s_hydrogen = (128 / 3 / x_h ** 4 * np.exp(-4 * np.arctan(k_h) / k_h)
              / (1 - np.exp(-2 * np.pi / k_h)))
assert abs(s_coulomb(x_h, 1.0, coulomb_bound(1.0)) / s_hydrogen - 1) < 1e-4

# ---- neglected effects for the example, and a mass-mismatch test ----
bohr = sc.physical_constants["Bohr radius"][0] * eps_static / mass_ratio
nu_ex = 1 / (kappa * bohr)
bound_ex = coulomb_bound(nu_ex)
xc, sc_peak = peak(lambda x: s_coulomb(x, nu_ex, bound_ex), 1.02, 3, 1e-4)
assert xc < 2
s_max = s_formula(2.0)
b_ex = kappa * bond_nm * 1e-9
xw, sw_peak = peak(lambda x: s_well(x, b_ex), 1.05, 6)


def peak_two_masses(rho):
    """rho = free mass / bound mass; peaks in length and velocity forms.

    For rho != 1 the two states belong to different Hamiltonians, so the forms
    disagree and neither peak is that of a real band with two masses.
    """
    def length(x):
        return x * (x - 1) ** 1.5 / (1 + rho * (x - 1)) ** 4

    def velocity(x):
        return (x - 1) ** 1.5 / (x * (1 + rho * (x - 1)) ** 2)
    return peak(length, 1.01, 15)[0], peak(velocity, 1.01, 15)[0]


assert max(abs(v - 2) for v in peak_two_masses(1.0)) < 1e-4
x_len, x_vel = peak_two_masses(m_light / m_heavy)

e_grid = np.linspace(1, 8, 14001)
line = s_formula(e_grid) / e_grid


def broad(temp):
    coth = 1 / np.tanh(phonon_eV * sc.e / (2 * sc.k * temp))
    width = phonon_eV * np.sqrt(huang_rhys * coth)
    sd = width / Ei_eV

    def spectrum(x):
        bell = np.exp(-0.5 * ((x - e_grid) / sd) ** 2) / (sd * np.sqrt(2 * np.pi))
        return x * np.sum(line * bell) * (e_grid[1] - e_grid[0])
    top = peak(spectrum, 1.3, 4)
    return width, top[0], top[1] / s_max


def emptied(temp):
    """Thermally ionised fraction, single band, spin degeneracy 2."""
    states = 2 * (mass * sc.k * temp / (2 * np.pi * sc.hbar ** 2)) ** 1.5 * 1e-6
    K = states / 2 * np.exp(-Ei / (sc.k * temp))
    return 2 / (1 + np.sqrt(1 + 4 * holes_cm3 / K))


def sig_cm2(hv_eV, ratio=mass_ratio):
    return 1e4 * sigma_formula(hv_eV * sc.e, Ei, ratio * sc.m_e, n_index)


hv_peak = x_peak * Ei_eV
sig_peak = sig_cm2(hv_peak)
closed_peak = 1e4 * 2 * np.pi * sc.fine_structure * sc.hbar ** 2 / (
    3 * mass * Ei * n_index)
assert abs(sig_peak / closed_peak - 1) < 1e-6
wavelength = sc.h * sc.c / (hv_peak * sc.e)
half = s_max / 2
x_lo = brentq(lambda x: s_formula(x) - half, 1.0001, 2)
x_hi = brentq(lambda x: s_formula(x) - half, 2, 20)
photon_ratio = 2 * np.pi * n_index / wavelength / kappa
lorentz = ((n_index ** 2 + 2) / 3) ** 2

print(f"binding energy Ei: {Ei_eV:.2f} eV")
print(f"effective mass: {mass_ratio:.2f} m0")
print(f"refractive index: {n_index:.1f}")
print(f"static permittivity: {eps_static:.1f}")
print(f"density of bound holes: {holes_cm3:.1e} cm^-3")
print(f"decay length 1/kappa: {1e9 / kappa:.4f} nm")
print(f"peak position from quadrature: {x_peak:.5f} Ei")
print(f"peak photon energy: {hv_peak:.4f} eV")
print(f"peak wavelength: {wavelength * 1e9:.0f} nm")
print(f"peak cross-section (F=1): {sig_peak:.3e} cm^2")
print(f"peak absorption coefficient: {sig_peak * holes_cm3:.3f} cm^-1")
for energy in (0.35, 0.45, 0.60, 0.90, 1.05):
    print(f"cross-section at {energy:.2f} eV: {sig_cm2(energy):.3e} cm^2")
print(f"half maximum, lower: {x_lo:.3f} Ei = {x_lo * Ei_eV:.3f} eV")
print(f"half maximum, upper: {x_hi:.3f} Ei = {x_hi * Ei_eV:.3f} eV")
print(f"log slope near threshold: {slope_low:.3f}")
print(f"log slope far above threshold: {slope_high:.3f}")
print(f"oscillator strength sum: {strength:.6f}")
print(f"closure integral, kappa^2<z^2>: {closure:.6f}")
for x, ratio in zip((1.5, 2.0, 3.0), time_ratios):
    print(f"time-dependent/formula at {x:.1f} Ei: {ratio:.5f}")
print(f"small well (kappa b=0.01)/formula at 2 Ei: {s_well(2., .01) / s_max:.5f}")
print(f"Coulomb: acceptor Bohr radius: {bohr * 1e9:.3f} nm")
print(f"Coulomb: nu = 1/(kappa Bohr radius): {nu_ex:.3f}")
print(f"Coulomb: peak at {xc:.3f} Ei = {xc * Ei_eV:.3f} eV")
print(f"Coulomb: peak height/model peak: {sc_peak / s_max:.3f}")
print(f"core radius: {bond_nm:.3f} nm, kappa b = {b_ex:.3f}")
print(f"core: peak at {xw:.3f} Ei = {xw * Ei_eV:.3f} eV")
print(f"core: peak height/model peak: {sw_peak / s_max:.3f}")
print(f"Lorentz local field, F^2: {lorentz:.2f}")
print(f"peak sigma, mass {m_heavy:.2f} m0: {sig_cm2(hv_peak, m_heavy):.3e} cm^2")
print(f"peak sigma, mass {m_light:.2f} m0: {sig_cm2(hv_peak, m_light):.3e} cm^2")
print(f"inconsistent heavy/light pairing: peak, length form: {x_len:.3f} Ei")
print(f"inconsistent heavy/light pairing: peak, velocity form: {x_vel:.3f} Ei")
print(f"phonon energy: {phonon_eV:.3f} eV, Huang-Rhys factor: {huang_rhys:.1f}")
for temp in (77.0, 300.0):
    width, xb, hb = broad(temp)
    print(f"{temp:.0f} K: phonon width (std dev): {width:.4f} eV")
    print(f"{temp:.0f} K: peak at {xb:.3f} Ei, height/model: {hb:.4f}")
    print(f"{temp:.0f} K: thermally emptied fraction (one band): {emptied(temp):.2e}")
print(f"photon wavevector/kappa at peak: {photon_ratio:.4f}")
print(f"k at peak/(2 pi/lattice constant): "
      f"{kappa * lattice_nm * 1e-9 / (2 * np.pi):.3f}")
print("no test failed")
```

Output:

```
binding energy Ei: 0.30 eV
effective mass: 0.40 m0
refractive index: 3.4
static permittivity: 11.7
density of bound holes: 1.0e+16 cm^-3
decay length 1/kappa: 0.5635 nm
peak position from quadrature: 2.00000 Ei
peak photon energy: 0.6000 eV
peak wavelength: 2066 nm
peak cross-section (F=1): 2.854e-17 cm^2
peak absorption coefficient: 0.285 cm^-1
cross-section at 0.35 eV: 9.785e-18 cm^2
cross-section at 0.45 eV: 2.392e-17 cm^2
cross-section at 0.60 eV: 2.854e-17 cm^2
cross-section at 0.90 eV: 2.392e-17 cm^2
cross-section at 1.05 eV: 2.105e-17 cm^2
half maximum, lower: 1.244 Ei = 0.373 eV
half maximum, upper: 5.106 Ei = 1.532 eV
log slope near threshold: 1.499
log slope far above threshold: -1.500
oscillator strength sum: 1.000000
closure integral, kappa^2<z^2>: 0.166667
time-dependent/formula at 1.5 Ei: 0.99885
time-dependent/formula at 2.0 Ei: 0.99993
time-dependent/formula at 3.0 Ei: 1.00005
small well (kappa b=0.01)/formula at 2 Ei: 1.01006
Coulomb: acceptor Bohr radius: 1.548 nm
Coulomb: nu = 1/(kappa Bohr radius): 0.364
Coulomb: peak at 1.305 Ei = 0.391 eV
Coulomb: peak height/model peak: 2.527
core radius: 0.235 nm, kappa b = 0.417
core: peak at 2.021 Ei = 0.606 eV
core: peak height/model peak: 1.580
Lorentz local field, F^2: 20.43
peak sigma, mass 0.49 m0: 2.330e-17 cm^2
peak sigma, mass 0.16 m0: 7.136e-17 cm^2
inconsistent heavy/light pairing: peak, length form: 5.172 Ei
inconsistent heavy/light pairing: peak, velocity form: 3.127 Ei
phonon energy: 0.030 eV, Huang-Rhys factor: 1.0
77 K: phonon width (std dev): 0.0303 eV
77 K: peak at 2.017 Ei, height/model: 0.9987
77 K: thermally emptied fraction (one band): 9.77e-10
300 K: phonon width (std dev): 0.0415 eV
300 K: peak at 2.032 Ei, height/model: 0.9975
300 K: thermally emptied fraction (one band): 5.24e-02
photon wavevector/kappa at peak: 0.0058
k at peak/(2 pi/lattice constant): 0.153
no test failed
```
